# Quantum and classical bond-length spread of a Si-O oscillator: verification in Python

```python
# Result under test: a harmonic Si-O pair with quantum E = hbar*omega and
# reduced mass mu has a Gaussian bond-length distribution with variance
#   quantum:   hbar^2/(2 mu E) * coth(E/(2 kB T))
#   classical: kB T / k,  k = mu omega^2
# E = 0.13 eV, T = 300 K should give rms spreads of 0.040 and 0.025 angstrom.
# Units: eV, angstrom (A), K, atomic mass unit (u).
# Also sized: network coupling, anharmonicity, sideways motion, disorder.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

kB = const.k / const.e
hbar2 = const.hbar**2 / (const.atomic_mass * const.e) * 1e20  # eV A^2 u
m_si, m_o = 28.085, 15.999
mu = m_si * m_o / (m_si + m_o)
E, T = 0.13, 300.0
omega = E * const.e / const.hbar
k_si = mu * const.atomic_mass * omega**2       # N/m
k = k_si * 1e-20 / const.e                     # eV/A^2


def quantum_variance(energy, mass, temp):
    return hbar2 / (2 * mass * energy) / np.tanh(energy / (2 * kB * temp))


def effective_temperature(energy, temp):
    return energy / (2 * kB) / np.tanh(energy / (2 * kB * temp))


# Grid Hamiltonian in a sinc basis
x = np.linspace(-0.8, 0.8, 321)
dx = x[1] - x[0]
index = np.arange(len(x))
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
kinetic = kinetic * (1 - 2 * (np.abs(diff) % 2)) * hbar2 / (2 * mu * dx**2)


def thermal_density(levels, vectors, temp):
    weights = np.exp(-(levels - levels[0]) / (kB * temp))
    return (vectors**2 @ (weights / weights.sum())) / dx


def classical_density(temp):
    weight = np.exp(-k * x**2 / (2 * kB * temp))
    return weight / (weight.sum() * dx)


def moments(density):
    mean = np.sum(x * density) * dx
    return mean, np.sum((x - mean)**2 * density) * dx


levels, vectors = np.linalg.eigh(kinetic + np.diag(k * x**2 / 2))
assert np.allclose(levels[:6], E * (np.arange(6) + 0.5), rtol=1e-7)

# Widths at room temperature, hot chip and furnace
table = []
for temp in (T, 398.0, 1300.0):
    var_q = moments(thermal_density(levels, vectors, temp))[1]
    var_c = moments(classical_density(temp))[1]
    assert np.isclose(var_q, quantum_variance(E, mu, temp), rtol=1e-6)
    assert np.isclose(var_c, kB * temp / k, rtol=1e-6)
    y_t = E / (2 * kB * temp)
    assert np.isclose(var_q / var_c, y_t / np.tanh(y_t), rtol=1e-6)
    table.append((temp, np.sqrt(var_q), np.sqrt(var_c)))
sigma_q, sigma_c = table[0][1:]
assert abs(sigma_q - 0.040) < 0.0005 and abs(sigma_c - 0.025) < 0.0005

# Shape of the quantum distribution
density_q = thermal_density(levels, vectors, T)
var_formula = quantum_variance(E, mu, T)
gauss = np.exp(-x**2 / (2 * var_formula)) / np.sqrt(2 * np.pi * var_formula)
assert np.max(np.abs(density_q - gauss)) < 1e-6 * gauss.max()

# Zero-point share and classical temperature with the same width
ground_var = np.sum(x**2 * vectors[:, 0]**2)
boltz = np.exp(-(levels - levels[0]) / (kB * T))
excited = 1 - boltz[0] / boltz.sum()
assert np.isclose(excited, np.exp(-E / (kB * T)), rtol=1e-5)
t_star = effective_temperature(E, T)
assert np.isclose(moments(classical_density(t_star))[1], sigma_q**2, rtol=1e-6)
soft = 0.02
t_soft = effective_temperature(soft, T)
t_ten = brentq(lambda t: np.sqrt(quantum_variance(E, mu, t) * k / (kB * t))
               - 1 / 0.9, 300, 3000)

# Si-O-Si bridge: two bond springs, Cartesian normal modes in the plane
theta = np.radians(145.0)
g_anti = 1 / m_si + (1 - np.cos(theta)) / m_o
g_sym = 1 / m_si + (1 + np.cos(theta)) / m_o
k_bridge = E**2 / (hbar2 * g_anti)
e_sym = E * np.sqrt(g_sym / g_anti)
bridge_formula = 0.5 * (quantum_variance(E, 1 / g_anti, T)
                        + quantum_variance(e_sym, 1 / g_sym, T))
u1 = np.array([np.sin(theta / 2), np.cos(theta / 2)])
u2 = np.array([-np.sin(theta / 2), np.cos(theta / 2)])
stretch = np.array([np.r_[u1, -u1, 0, 0], np.r_[0, 0, -u2, u2]])
masses = np.repeat([m_si, m_o, m_si], 2)
scaled = stretch / np.sqrt(masses)
eig, modes = np.linalg.eigh(k_bridge * scaled.T @ scaled)
share = (scaled[0] @ modes)**2
assert np.max(share[:4]) < 1e-10
mode_e = np.sqrt(hbar2 * eig[4:])
assert np.allclose(mode_e, [e_sym, E], rtol=1e-8)
bridge_q = np.sum(share[4:] * quantum_variance(mode_e, 1.0, T))
bridge_c = np.sum(share[4:] * kB * T / eig[4:])
assert np.isclose(bridge_q, bridge_formula, rtol=1e-8)
assert np.isclose(bridge_c, kB * T / k_bridge, rtol=1e-8)

# Morse curve with the same curvature
depth = 5.0
a = np.sqrt(k / (2 * depth))
morse = depth * (1 - np.exp(-a * x))**2
lev_m, vec_m = np.linalg.eigh(kinetic + np.diag(morse))
shift_m, var_m = moments(thermal_density(lev_m, vec_m, T))
shift_formula = 1.5 * a * sigma_q**2
assert np.isclose(shift_m, shift_formula, rtol=0.03)  # next order is ~1%

# Sideways relative motion: exact length averaged by Gauss quadrature
r0, side = 1.61, 0.10
h_x, h_w = np.polynomial.hermite.hermgauss(30)
l_x, l_w = np.polynomial.laguerre.laggauss(30)
length = np.sqrt((r0 + np.sqrt(2) * sigma_q * h_x[:, None])**2
                 + 2 * side**2 * l_x[None, :])
weight = h_w[:, None] * l_w[None, :] / np.sqrt(np.pi)
mean_len = np.sum(weight * length)
sd_len = np.sqrt(np.sum(weight * (length - mean_len)**2))
assert np.isclose(mean_len - r0, side**2 / r0, rtol=0.02)
assert np.isclose(sd_len, np.hypot(sigma_q, side**2 / r0), rtol=0.01)

# Static disorder by numerical convolution
static = 0.015
frozen = np.exp(-x**2 / (2 * static**2))
frozen /= frozen.sum() * dx
total_q = np.convolve(density_q, frozen, mode="same") * dx
total_c = np.convolve(classical_density(T), frozen, mode="same") * dx
sd_q, sd_c = np.sqrt(moments(total_q)[1]), np.sqrt(moments(total_c)[1])
assert np.isclose(sd_q, np.hypot(sigma_q, static), rtol=1e-5)
assert np.isclose(sd_c, np.hypot(sigma_c, static), rtol=1e-5)
peak_ratio = total_c.max() / total_q.max()
assert np.isclose(peak_ratio, sd_q / sd_c, rtol=1e-5)

y = E / (2 * kB * T)
print(f"masses Si, O: {m_si:.3f}, {m_o:.3f} u")
print(f"reduced mass: {mu:.3f} u")
print(f"oscillator quantum: {E:.3f} eV")
print(f"hbar^2 / (1 u): {hbar2:.5e} eV A^2")
print(f"kB T at 300 K: {kB * T:.5f} eV")
print(f"force constant: {k:.2f} eV/A^2 = {k_si:.0f} N/m")
print(f"y = E/(2 kB T): {y:.4f}")
print(f"coth y: {1 / np.tanh(y):.4f}")
print(f"quantum variance: {sigma_q**2:.4e} A^2")
print(f"classical variance: {sigma_c**2:.4e} A^2")
for temp, s_q, s_c in table:
    print(f"rms at {temp:.0f} K: quantum {s_q:.4f}, classical {s_c:.4f} A")
print(f"quantum/classical rms ratio at 300 K: {sigma_q / sigma_c:.3f}")
print(f"excess in quadrature: {np.sqrt(sigma_q**2 - sigma_c**2):.4f} A")
print(f"zero-point rms alone: {np.sqrt(ground_var):.4f} A")
print(f"zero-point share of variance: {100 * ground_var / sigma_q**2:.1f} %")
print(f"excited-state population: {100 * excited:.2f} %")
print(f"classical T with the quantum width: {t_star:.0f} K")
print(f"same for a soft mode of {soft:.2f} eV: {t_soft:.0f} K")
print(f"soft-mode rms too large by factor: {np.sqrt(t_star / t_soft):.2f}")
print(f"classical rms 10% too small at: {t_ten:.0f} K")
print(f"bridge angle: {np.degrees(theta):.0f} degrees")
print(f"bridge inverse masses G_a, G_s: {g_anti:.5f}, {g_sym:.5f} 1/u")
print(f"bridge force constant: {k_bridge:.2f} eV/A^2")
print(f"bridge lower stretch: {e_sym:.4f} eV")
print(f"bridge rms, quantum: {np.sqrt(bridge_q):.4f} A")
print(f"bridge rms, classical: {np.sqrt(bridge_c):.4f} A")
print(f"Morse depth: {depth:.1f} eV; range parameter: {a:.3f} 1/A")
print(f"Morse mean shift, grid: {shift_m:.5f} A")
print(f"Morse mean shift, formula: {shift_formula:.5f} A")
print(f"Morse rms: {np.sqrt(var_m):.4f} A")
print(f"bond length r0: {r0:.2f} A; sideways rms: {side:.2f} A")
print(f"sideways motion, mean lengthening: {mean_len - r0:.5f} A")
print(f"rms with sideways motion: {sd_len:.4f} A")
print(f"static disorder rms: {static:.3f} A")
print(f"total rms with disorder, quantum: {sd_q:.4f} A")
print(f"total rms with disorder, classical: {sd_c:.4f} A")
print(f"classical/quantum peak height: {peak_ratio:.3f}")
print("tests ok")
```

Running it gives:

```
masses Si, O: 28.085, 15.999 u
reduced mass: 10.193 u
oscillator quantum: 0.130 eV
hbar^2 / (1 u): 4.18016e-03 eV A^2
kB T at 300 K: 0.02585 eV
force constant: 41.21 eV/A^2 = 660 N/m
y = E/(2 kB T): 2.5143
coth y: 1.0132
quantum variance: 1.5982e-03 A^2
classical variance: 6.2736e-04 A^2
rms at 300 K: quantum 0.0400, classical 0.0250 A
rms at 398 K: quantum 0.0406, classical 0.0288 A
rms at 1300 K: quantum 0.0549, classical 0.0521 A
quantum/classical rms ratio at 300 K: 1.596
excess in quadrature: 0.0312 A
zero-point rms alone: 0.0397 A
zero-point share of variance: 98.7 %
excited-state population: 0.65 %
classical T with the quantum width: 764 K
same for a soft mode of 0.02 eV: 315 K
soft-mode rms too large by factor: 1.56
classical rms 10% too small at: 878 K
bridge angle: 145 degrees
bridge inverse masses G_a, G_s: 0.14931, 0.04691 1/u
bridge force constant: 27.08 eV/A^2
bridge lower stretch: 0.0729 eV
bridge rms, quantum: 0.0444 A
bridge rms, classical: 0.0309 A
Morse depth: 5.0 eV; range parameter: 2.030 1/A
Morse mean shift, grid: 0.00489 A
Morse mean shift, formula: 0.00487 A
Morse rms: 0.0402 A
bond length r0: 1.61 A; sideways rms: 0.10 A
sideways motion, mean lengthening: 0.00619 A
rms with sideways motion: 0.0403 A
static disorder rms: 0.015 A
total rms with disorder, quantum: 0.0427 A
total rms with disorder, classical: 0.0292 A
classical/quantum peak height: 1.463
tests ok
```
